# Why room-temperature tension in GaN on silicon does not measure lattice mismatch: a program that tests the result

```python
"""
Result under test: an epitaxial film locked to a thick substrate on cooling has
    1 + strain_room = (1 + strain_growth) * exp(delta),
    delta = integral of (alpha_film - alpha_substrate) dT, room to growth.
Lattice mismatch enters only through strain_growth, the total film strain at
the end of growth, to which other causes such as merging islands can add. Strain and stress are positive in tension. Mismatch is
a_substrate/a_film - 1. Moduli and stresses are in GPa, lengths in nm,
temperatures in K, surface energies in J/m^2 (1 J/m^2 / 1 GPa = 1 nm).
Material parameters are rough typical values for GaN on Si(111).
"""
import numpy as np
from scipy.integrate import quad, solve_ivp

T_room, T_growth = 300.0, 1300.0
a_gan, a_si = 0.319, 0.384          # in-plane spacings at room temperature
gan = (6.2e-6, 700.0)              # expansion amplitude (1/K), Einstein temp.
si = (4.5e-6, 800.0)
C11, C12, C13, C33, C44 = 390.0, 145.0, 105.0, 400.0, 100.0
M_si = 230.0                       # biaxial modulus of the Si(111) wafer
h_film, h_wafer = 500.0, 1.0e6
gamma = 2.0                        # energy of one free surface
f_aln = -0.025                     # GaN mismatch to AlN buffer at growth


def alpha(T, material):
    amplitude, theta = material
    x = theta / T
    return amplitude * x**2 * np.exp(x) / np.expm1(x)**2


def expansion(material, T_low=T_room, T_high=T_growth):
    amplitude, theta = material
    return amplitude * theta * (1 / np.expm1(theta / T_high)
                                - 1 / np.expm1(theta / T_low))


def room_strain(growth_strain, film=gan, substrate=si):
    delta = expansion(film) - expansion(substrate)
    return (1 + growth_strain) * np.exp(delta) - 1


# --- Closed thermal integral against quadrature
for material in (gan, si):
    numeric = quad(alpha, T_room, T_growth, args=(material,), epsabs=1e-14)[0]
    assert abs(numeric - expansion(material)) < 1e-11


# --- Strain law against explicit counting of lattice cells
def hot_spacing(a_room, material):
    sol = solve_ivp(lambda T, a: alpha(T, material) * a,
                    (T_room, T_growth), [a_room], rtol=1e-10, atol=1e-13)
    return sol.y[0, -1]


def counted_strain(a_sub, growth_strain, film, substrate, coherent=False):
    n_sub = 10**8
    hot_length = n_sub * hot_spacing(a_sub, substrate)
    hot_film_cell = hot_spacing(a_gan, film) * (1 + growth_strain)
    n_film = n_sub if coherent else round(hot_length / hot_film_cell)
    return n_sub * a_sub / (n_film * a_gan) - 1


for a_sub in (0.25, 0.311, a_si):
    for e_g in (-0.002, 0.0, 0.001):
        counted = counted_strain(a_sub, e_g, gan, si)
        assert abs(counted - room_strain(e_g)) < 1e-7
# Cause: equal expansion removes the strain, exchanged expansion reverses it
assert abs(counted_strain(a_si, 0.0, gan, gan)) < 1e-7
assert counted_strain(a_si, 0.0, si, gan) < -1e-3
# Coherent limit: final strain is the room-temperature mismatch
f_room = a_si / a_gan - 1
f_hot = hot_spacing(a_si, si) / hot_spacing(a_gan, gan) - 1
assert abs(room_strain(f_hot) - f_room) < 1e-8
assert abs(counted_strain(a_si, 0, gan, si, True) - room_strain(f_hot)) < 1e-8

# --- Film moduli from the full stiffness matrix with a free surface
stiffness = np.diag([C11, C11, C33, C44, C44, (C11 - C12) / 2])
stiffness[0, 1] = stiffness[1, 0] = C12
stiffness[0, 2] = stiffness[2, 0] = C13
stiffness[1, 2] = stiffness[2, 1] = C13


def free_surface_response(e_x, e_y):
    strain = np.array([e_x, e_y, 0, 0, 0, 0], float)
    free = [2, 3, 4]
    load = stiffness @ strain
    strain[free] = np.linalg.solve(stiffness[np.ix_(free, free)], -load[free])
    stress = stiffness @ strain
    return stress, 0.5 * stress @ strain


M_film = C11 + C12 - 2 * C13**2 / C33
E_plane = C11 - C13**2 / C33
stress, energy = free_surface_response(1, 1)
assert np.allclose(stress[:3], [M_film, M_film, 0], atol=1e-9)
assert abs(energy - M_film) < 1e-9
assert abs(free_surface_response(1, 0)[0][0] - E_plane) < 1e-9

# --- Resolved shear on slip systems under unit equal biaxial stress
c_over_a = 1.63
biaxial = np.diag([1.0, 1.0, 0.0])


def resolved_shear(burgers, other_vector_in_plane):
    normal = np.cross(burgers, other_vector_in_plane)
    return abs(burgers @ biaxial @ normal
               / np.linalg.norm(burgers) / np.linalg.norm(normal))


b_a = np.array([1.0, 0, 0])
in_plane_slip = [resolved_shear(b_a, np.array(v)) for v in
                 ([0.5, np.sqrt(3) / 2, 0], [0, 0, c_over_a],
                  [0, np.sqrt(3) / 2, c_over_a])]
shear_ca = resolved_shear(np.array([1.0, 0, c_over_a]), np.array([0, 1.0, 0]))
assert max(in_plane_slip) < 1e-12 and shear_ca > 0.3


# --- Crack of unit depth, represented by a density of opening dislocations
# Film and substrate share one isotropic modulus here; the softer silicon of a
# real wafer lowers the crack thickness
def crack_factors(free_surface, n=160):
    k = np.arange(1, n + 1)
    s = np.cos((2 * k - 1) * np.pi / (2 * n + 1))
    u = np.cos(2 * k * np.pi / (2 * n + 1))
    weight = 2 * np.pi * (1 + s) / (2 * n + 1)
    t, x = (1 + s) / 2, (1 + u[:, None]) / 2
    image = 1 / (x + t)             # symmetry plane of a full slit
    if free_surface:                # correction that frees this plane
        image = image + 2 * t / (x + t)**2 - 4 * t**2 / (x + t)**3
    matrix = weight * (1 / (s - u[:, None]) + image / 2) / np.pi
    density = np.linalg.solve(matrix, np.ones(n))
    scaled = (1 - s[:4]) / (1 - s[3])
    tip = np.sqrt(2) * np.polyfit(scaled, density[:4], 3)[-1]
    released = 2 * np.sum(weight * density * t) / 2
    return tip, released            # K/(stress sqrt(pi a)), U E/(stress a)^2


tip_slit, energy_slit = crack_factors(False)
tip_edge, energy_edge = crack_factors(True)
tip_coarse, _ = crack_factors(True, 80)
# One per cent allows for the slow convergence at the crack mouth
assert abs(tip_slit - 1) < 0.01
assert abs(energy_slit / (np.pi / 2) - 1) < 0.01
assert abs(tip_edge - tip_coarse) < 0.01
assert abs(energy_edge / (np.pi / 2 * tip_edge**2) - 1) < 0.01
assert energy_edge > 1.05 * energy_slit


def crack_thickness(stress_value, factor=np.pi / 2):
    return 2 * gamma * E_plane / (factor * stress_value**2)


# --- Film relaxed at growth, then force and moment balance of the wafer
delta = expansion(gan) - expansion(si)
strain = room_strain(0.0)
sigma = M_film * strain
z0, z1, z2 = -h_wafer / 2, h_wafer / 2, h_wafer / 2 + h_film


def moment(p, low, high):
    return (high**(p + 1) - low**(p + 1)) / (p + 1)


A, B, D = [M_si * moment(p, z0, z1) + M_film * moment(p, z1, z2)
           for p in (0, 1, 2)]
load = -M_film * strain * np.array([moment(0, z1, z2), moment(1, z1, z2)])
shift, bend = np.linalg.solve([[A, B], [B, D]], load)
sigma_bilayer = M_film * (strain + shift + bend * (z1 + z2) / 2)
curvature = 6 * sigma * h_film / (M_si * h_wafer**2)
loss = 4 * M_film * h_film / (M_si * h_wafer)
assert abs(-bend / curvature - 1) < 0.01
assert abs((1 - sigma_bilayer / sigma) / loss - 1) < 0.02
wafer_stress = M_si * (shift + bend * z1)

# --- AlN buffer: cancellation and equal stress from unequal mismatches
r_zero = np.expm1(-delta) / f_aln
assert abs(counted_strain(0.311, r_zero * f_aln, gan, si)) < 1e-7
target = sigma / 2
needed = (1 + target / M_film) * np.exp(-delta) - 1
r_one, r_two = needed / f_aln, needed / (2 * f_aln)
for r, f in ((r_one, f_aln), (r_two, 2 * f_aln)):
    assert abs(M_film * counted_strain(0.311, r * f, gan, si) - target) < 1e-4

# --Sensitivity of the thermal stress to the expansion data and growth temperature
gan_high = (1.1 * gan[0], gan[1])
change_alpha = M_film * room_strain(0, film=gan_high) - sigma
delta_hotter = (expansion(gan, T_high=T_growth + 50)
                - expansion(si, T_high=T_growth + 50))
change_T = M_film * np.expm1(delta_hotter) - sigma
delta_const = (alpha(T_room, gan) - alpha(T_room, si)) * (T_growth - T_room)
change_const = M_film * np.expm1(delta_const) - sigma

print(f"Growth, room temperature: {T_growth:.0f}, {T_room:.0f} K")
print(f"Spacing GaN, Si(111): {a_gan:.3f}, {a_si:.3f} nm")
print(f"Film, wafer thickness: {h_film:.0f} nm, {h_wafer/1e6:.1f} mm")
print(f"GaN C11 C12 C13 C33: {C11:.0f} {C12:.0f} {C13:.0f} {C33:.0f} GPa")
print(f"GaN expansion A, theta: {gan[0]*1e6:.1f}e-6 /K, {gan[1]:.0f} K")
print(f"Si expansion A, theta: {si[0]*1e6:.1f}e-6 /K, {si[1]:.0f} K")
for name, mat in (("GaN", gan), ("Si", si)):
    print(f"{name} alpha at room, growth: {alpha(T_room, mat)*1e6:.2f}, "
          f"{alpha(T_growth, mat)*1e6:.2f} e-6 /K")
    print(f"{name} integrated expansion: {expansion(mat)*100:.4f} %")
print(f"Thermal difference delta: {delta*100:.4f} %")
print(f"GaN biaxial modulus M: {M_film:.1f} GPa")
print(f"GaN plane-strain modulus: {E_plane:.1f} GPa")
print(f"Si biaxial modulus: {M_si:.0f} GPa")
print(f"Si mismatch at room, growth: {f_room*100:.2f}, {f_hot*100:.2f} %")
print(f"Fictitious coherent linear stress: {M_film*f_room:.1f} GPa")
print(f"Relaxed film, room strain: {strain*100:.4f} %")
print(f"Relaxed film, room stress: {sigma:.3f} GPa")
print(f"delta / Si growth mismatch: {delta/f_hot*100:.2f} %")
print(f"Surface energy, each surface: {gamma:.1f} J/m^2")
print(f"Linear-elastic coherence bound on Si: {2*gamma/(M_film*f_hot**2):.2f} nm")
print(f"Coherence bound on AlN: {2*gamma/(M_film*f_aln**2):.1f} nm")
print(f"Largest shear/stress, in-plane b: {max(in_plane_slip):.1f}")
print(f"Shear/stress, c+a slip (c/a={c_over_a:.2f}): {shear_ca:.3f}")
print(f"AlN buffer mismatch at growth: {f_aln*100:.1f} %")
for r in (0.0, 0.03, 0.10):
    print(f"AlN, retained {r*100:.0f} %: room stress "
          f"{M_film*room_strain(r*f_aln):+.3f} GPa")
print(f"AlN, retained fraction for zero stress: {r_zero*100:.2f} %")
print(f"Common target stress: {target:.3f} GPa")
print(f"Retained at mismatch {f_aln*100:.1f} %: {r_one*100:.2f} %")
print(f"Retained at mismatch {2*f_aln*100:.1f} %: {r_two*100:.2f} %")
print(f"Crack thickness, half-slit: {crack_thickness(sigma):.0f} nm")
print(f"Free-surface energy factor: {energy_edge/energy_slit:.3f}")
print(f"Crack thickness, free surface: "
      f"{crack_thickness(sigma, energy_edge):.0f} nm")
print(f"Wafer curvature: {curvature*1e12:.2f} 1/km")
print(f"Film stress lost to wafer: {(1-sigma_bilayer/sigma)*100:.2f} %")
print(f"Wafer stress at interface: {wafer_stress*1000:.2f} MPa")
print(f"Stress change, GaN alpha +10 %: {change_alpha:+.3f} GPa")
print(f"Stress change, growth +50 K: {change_T:+.3f} GPa")
print(f"Stress change, constant room alphas: {change_const:+.3f} GPa")
print("tests ok")
```

Output:

```
Growth, room temperature: 1300, 300 K
Spacing GaN, Si(111): 0.319, 0.384 nm
Film, wafer thickness: 500 nm, 1.0 mm
GaN C11 C12 C13 C33: 390 145 105 400 GPa
GaN expansion A, theta: 6.2e-6 /K, 700 K
Si expansion A, theta: 4.5e-6 /K, 800 K
GaN alpha at room, growth: 4.01, 6.05 e-6 /K
GaN integrated expansion: 0.5618 %
Si alpha at room, growth: 2.57, 4.36 e-6 /K
Si integrated expansion: 0.3965 %
Thermal difference delta: 0.1653 %
GaN biaxial modulus M: 479.9 GPa
GaN plane-strain modulus: 362.4 GPa
Si biaxial modulus: 230 GPa
Si mismatch at room, growth: 20.38, 20.18 %
Fictitious coherent linear stress: 97.8 GPa
Relaxed film, room strain: 0.1654 %
Relaxed film, room stress: 0.794 GPa
delta / Si growth mismatch: 0.82 %
Surface energy, each surface: 2.0 J/m^2
Linear-elastic coherence bound on Si: 0.20 nm
Coherence bound on AlN: 13.3 nm
Largest shear/stress, in-plane b: 0.0
Shear/stress, c+a slip (c/a=1.63): 0.446
AlN buffer mismatch at growth: -2.5 %
AlN, retained 0 %: room stress +0.794 GPa
AlN, retained 3 %: room stress +0.433 GPa
AlN, retained 10 %: room stress -0.408 GPa
AlN, retained fraction for zero stress: 6.61 %
Common target stress: 0.397 GPa
Retained at mismatch -2.5 %: 3.30 %
Retained at mismatch -5.0 %: 1.65 %
Crack thickness, half-slit: 1464 nm
Free-surface energy factor: 1.258
Crack thickness, free surface: 1164 nm
Wafer curvature: 10.36 1/km
Film stress lost to wafer: 0.42 %
Wafer stress at interface: -1.58 MPa
Stress change, GaN alpha +10 %: +0.270 GPa
Stress change, growth +50 K: +0.041 GPa
Stress change, constant room alphas: -0.099 GPa
tests ok
```
